# Why the near-infrared line of Cr4+ in SiC has a weak sideband

**Q:** My chromium-doped SiC shows a sharp line a little beyond 1 µm, with rather little phonon emission beside it. Many defects give mostly sideband. What property of a transition decides this?

**A:** Mainly the difference between the forces that the two electronic states exert on the nuclei. Take one coordinate \(x\) with mass \(M\), angular frequency \(\omega\) and stiffness \(K=M\omega^2\). Measure \(x\) from the ground-state minimum, and let \(F\) be the extra force in the excited state:

\[
V_g=\tfrac12Kx^2,\qquad V_x=E_0+\tfrac12Kx^2-Fx .
\]

The excited minimum lies at \(d=F/K\), and relaxation to it gains \(F^2/2K\). At low temperature, emission starts from the lowest vibrational state there, a Gaussian proportional to \(\exp[-M\omega(x-d)^2/2\hbar]\). The ground state has the same Gaussian centred at zero. Since

\[
x^2+(x-d)^2=2\left(x-\tfrac d2\right)^2+\tfrac{d^2}{2},
\]

their overlap is \(\exp(-M\omega d^2/4\hbar)\). If the transition dipole does not depend on \(x\), and the slow variation of the emission rate with photon energy is neglected, the squared overlap is the fraction of light emitted without a phonon:

\[
w_0=e^{-S},\qquad S=\frac{M\omega d^2}{2\hbar}=\frac{F^2}{2M\hbar\omega^3}=\frac{F^2}{2K\hbar\omega}.
\]

\(S\) is the Huang-Rhys factor, and the relaxation energy is \(S\hbar\omega\). For several coordinates with equal \(M\) and \(\omega\), one axis can be turned along the force vector, so \(F^2\) becomes the sum of the squared components.

**Q:** Which two states are involved in Cr4+?

**A:** The ion has two 3d electrons. On a silicon site it has four carbon neighbours, which I first take as a regular tetrahedron. The d shell splits into a lower pair, e, and an upper triple, t2, separated by \(\Delta\). The e orbitals are \(u\propto3z^2-r^2\) and \(v\propto x^2-y^2\). Both vanish along the bond directions \((1,1,1)\), \((1,-1,-1)\) and so on, so they avoid the σ bonds. The t2 orbitals have σ-antibonding character.

Two electrons in e give these orbital functions, where the first letter belongs to electron 1:

\[
{}^3A_2:\ \frac{uv-vu}{\sqrt2},\qquad
{}^1E:\ \frac{uu-vv}{\sqrt2},\ \frac{uv+vu}{\sqrt2},\qquad
{}^1A_1:\ \frac{uu+vv}{\sqrt2}.
\]

The antisymmetric function goes with spin one and is the ground term. The emission runs from \({}^1E\) to \({}^3A_2\): a spin flips, and both electrons remain in e.

**Q:** If no electron changes shell, where does more than 1 eV come from?

**A:** From the repulsion between the electrons. Let \(J_{uv}\) be the direct Coulomb integral and \(K_{uv}\) the exchange integral. The triplet has energy \(J_{uv}-K_{uv}\), and \((uv+vu)/\sqrt2\) has \(J_{uv}+K_{uv}\). Its partner \((uu-vv)/\sqrt2\) has the same energy by symmetry, so the flip costs \(2K_{uv}\).

To evaluate \(K_{uv}\), expand the product \(uv\) in normalized angular functions of rank 2 and 4, with coefficients \(a_2\) and \(a_4\). The rank-2 function is \(v\) itself. With \(c=\cos\theta\),

\[
a_2=\int uv^2d\Omega=\sqrt{\tfrac{5}{16\pi}}\;\tfrac{15}{16}\int_{-1}^{1}(3c^2-1)(1-c^2)^2dc=-\tfrac47\sqrt{\tfrac{5}{16\pi}},
\]

because the last integral is \(-64/105\). Hence \(a_2^2=5/(49\pi)\). Similarly \(\int u^2v^2d\Omega=5/(28\pi)\), and subtraction leaves \(a_4^2=15/(196\pi)\). A rank \(k\) contributes \(4\pi F^ka_k^2/(2k+1)\), where \(F^k\) is the radial Slater integral:

\[
K_{uv}=\frac{4F^2}{49}+\frac{15F^4}{441}=4B+C .
\]

Here \(B=F^2/49-5F^4/441\) and \(C=35F^4/441\) are the Racah parameters. The pure-e² flip therefore costs \(8B+2C\). I take \(B=0.07\) eV and \(C=0.31\) eV, which gives \(0.56+0.62=1.18\) eV. These round values were chosen to put the line in the right region, so its position is not a prediction.

**Q:** Now the forces. Why should they be alike?

**A:** By the Hellmann-Feynman theorem, the force on a nucleus is the expectation value of minus the derivative of the Hamiltonian with respect to its position. Nuclear positions enter through the nuclear repulsion, common to both states, and through the attraction between electrons and nuclei, which needs only the electron density. So compare the densities, \(\rho(\mathbf r)=2\int|\psi(\mathbf r,\mathbf r_2)|^2d\mathbf r_2\). For the triplet,

\[
\rho=\int\left[u(\mathbf r)v(\mathbf r_2)-v(\mathbf r)u(\mathbf r_2)\right]^2d\mathbf r_2=u^2+v^2 ,
\]

since \(u\) and \(v\) are normalized and orthogonal. Changing the minus sign to plus affects only the cross term, which vanishes. For \((uu-vv)/\sqrt2\) the squares again give \(u^2+v^2\), and the cross term vanishes for the same reason.

Because \({}^1E\) is degenerate, the transition density between its two members is needed as well. It could produce a Jahn-Teller force in some combination of them:

\[
\int[u\,u_2-v\,v_2][u\,v_2+v\,u_2]\,d\mathbf r_2=uv-vu=0 .
\]

The subscript 2 marks functions of \(\mathbf r_2\). Every state of the doublet thus has the density of the ground term, point by point. In the pure e² limit, with the same orbitals in both terms, the force difference is zero for every nucleus and \(S=0\) for every mode.

**Q:** So "same configuration" is the whole explanation?

**A:** Not quite. The product \(uu\) also belongs to e², but its density is \(2u^2\), which differs from the ground density by \(u^2-v^2\). It would push the ligands. It is not an energy eigenstate: it is an equal mixture of \({}^1E\) and \({}^1A_1\). The equal filling of \(u\) and \(v\) in the true terms removes the force.

I compared the two cases in a ligand-field model of a CrC₄ cluster, with \(\Delta=1.5\) eV, bond length \(R=0.195\) nm and a π interaction one tenth of the σ interaction. With the Coulomb parameters held fixed, the force difference between the pure terms is zero to rounding, about \(10^{-11}\) eV/nm. For \(uu\) it is 2.5 eV/nm.

Even that gives only \(S=0.021\), with the phonon parameters introduced below. The reason is that e orbitals have no amplitude along the bonds. Their σ energy is quadratic in that amplitude, so it has no first-order change when a ligand moves, and only the weak π interaction pushes. In this model, then, staying in e keeps the force small, and the balanced filling takes it to zero.

**Q:** Real terms are not pure configurations. How much does mixing spoil the argument?

**A:** The Coulomb repulsion mixes \({}^1E\) of e² with \({}^1E\) of t2². The mixing can be found from the free ion, whose standard term energies, measured from a common origin, are \(-8B\) for \({}^3F\), \(-3B+2C\) for \({}^1D\) and \(4B+2C\) for \({}^1G\).

The ground term \({}^3A_2\) comes only from \({}^3F\), so its repulsion energy is \(-8B\), and the e² singlet lies at \(-8B+8B+2C=2C\). The two \({}^1E\) terms come from \({}^1D\) and \({}^1G\). At \(\Delta=0\) their 2×2 matrix must have those two energies as eigenvalues. The trace fixes the second diagonal element:

\[
(B+4C)-2C=B+2C .
\]

The determinant fixes the off-diagonal element \(m\):

\[
m^2=2C(B+2C)-(-3B+2C)(4B+2C)=12B^2 .
\]

Restoring the cost \(2\Delta\) of two t2 electrons and writing \(a=\Delta+B/2\), the lower eigenvalue is \(2C+a-\sqrt{a^2+12B^2}\). Measured from the ground term,

\[
E=8B+2C+a-\sqrt{a^2+12B^2}.
\]

With \(a=1.535\) eV the root is 1.554 eV, so \(E=1.161\) eV, or about 1.07 µm. The Hamiltonian contains \(\Delta\) times the number of t2 electrons, so their mean number in \({}^1E\) is

\[
n=\frac{\partial E}{\partial\Delta}=1-\frac{a}{\sqrt{a^2+12B^2}}=0.012 .
\]

For \(\Delta\gg B\) this tends to \(6B^2/\Delta^2\). The ground term has no t2 admixture here, because d² contains only one \({}^3A_2\).

**Q:** Can you turn that 0.012 into a sideband?

**A:** Yes, but a second effect must be included. When the bonds lengthen, \(\Delta\) falls. The d electrons also become less shared with carbon, so their mutual repulsion rises. I assume \(\Delta\propto R^{-5}\) and \(B,C\propto R^{\beta}\), with \(\beta=0.5\) as a rough choice. Then

\[
\frac{dE}{d\ln R}=-5\Delta\,n+\beta\left(B\frac{\partial E}{\partial B}+C\frac{\partial E}{\partial C}\right).
\]

If \(\Delta\), \(B\) and \(C\) are all scaled by one factor, \(E\) scales by it too. Therefore \(\Delta n+B\,\partial E/\partial B+C\,\partial E/\partial C=E\), and

\[
\frac{dE}{d\ln R}=-5\Delta n+\beta(E-\Delta n)=-0.092+0.571=0.479\ \text{eV}.
\]

With this choice of \(\beta\) the covalent term dominates and the admixture partly cancels it. The positive sign means that the excited state pulls the ligands slightly inward. For \(\Delta\to\infty\) the first term vanishes but the second tends to \(\beta(8B+2C)\). A strong ligand field therefore does not by itself bring \(S\) to zero.

This does not contradict the density argument, which assumed the same orbitals in both terms. If sharing with carbon lowers the repulsion, the singlet, which has more repulsion, gains energy by shifting the orbitals of its two d electrons slightly towards carbon. The filled bonding orbitals respond by shifting towards chromium. The total density then differs a little from that of the triplet, and this difference would carry the covalent force. The model has no carbon orbitals, so this picture is argued and not computed; \(\beta\) stands in for it.

Now let all four bonds stretch by \(\delta R\). The length of this displacement in the space of ligand coordinates is \(\sqrt{4\,\delta R^2}=2\,\delta R\), so the force along it has size

\[
F=\frac{1}{2R}\left|\frac{dE}{d\ln R}\right|=\frac{0.479}{0.390}=1.23\ \text{eV/nm}.
\]

Including all twelve ligand coordinates leaves this at 1.23 eV/nm. I let each carbon, of mass 12 u, vibrate with \(\hbar\omega=0.08\) eV, which means \(K=1837\) eV/nm². Then

\[
S=\frac{1.232^2}{2\times1837\times0.08}=0.0052,\qquad e^{-S}=0.995 .
\]

**Q:** What would I see if an electron did change shell?

**A:** The term \({}^3T_2\), with one electron in e and one in t2, shows it. Among the triplets of d² it occurs once and comes from \({}^3F\), like the ground term. The repulsion energies cancel, and the vertical excitation energy is \(\Delta\). Its slope is \(-5\Delta=-7.5\) eV, so the breathing force is \(7.5/0.390=19.2\) eV/nm, now outward, and \(S=1.26\).

This term also has Jahn-Teller forces. They raise the total force to between 22.1 and 23.0 eV/nm, depending on the real combination of the three orbital states, and \(S\) to between 1.66 and 1.81. The formula \(e^{-S}\) would give 0.19 to 0.16, but it was derived for a non-degenerate state. Here the Jahn-Teller modes also couple the three orbital states to one another. Solving that coupled problem with linear coupling leaves only 0.15 of the light without phonons. With the same ligands and the same phonon energy, \(S\) is 320 to 350 times that of the spin flip.

**Q:** Does every tetrahedral d² ion then give a narrow line?

**A:** No. The singlet must also be the lowest excited state. The vertical energies cross where \(E=\Delta\). Inserting this in the formula for \(E\) gives

\[
\sqrt{(\Delta+B/2)^2+12B^2}=8B+2C+B/2=1.215\ \text{eV},
\]

hence \(\Delta=\sqrt{1.215^2-0.0588}-0.035=1.156\) eV. In a weaker field \({}^3T_2\) lies lower, and emission from it has the large \(S\).

Relaxation makes the condition stricter, since the potential minimum of \({}^3T_2\) drops by up to \(S\hbar\omega=0.144\) eV, with the larger \(S\) above. The lowest vibronic level drops further, by 0.174 eV, because the coupling between the three orbital states also lowers the zero-point energy. In the example this level is at 1.326 eV, still 0.165 eV above \({}^1E\). At 300 K, where \(k_BT=0.02585\) eV, the population ratio of the lowest levels is \((9/2)e^{-0.165/0.02585}\approx0.0076\), with 9 and 2 the degeneracies. That is small, but \({}^3T_2\) needs no spin flip to emit. If it radiated some 130 times faster than \({}^1E\), it would contribute as many photons. I have not calculated that rate, so the narrow-line argument is safest at low temperature.

**Q:** The line is spin-forbidden. How does it emit at all, and does that affect the sideband?

**A:** Spin-orbit coupling mixes triplets into \({}^1E\). With a coupling constant of 0.02 eV the triplet share is 0.6%, and \(n\) rises from 0.012 to 0.018. Ignoring the corresponding change in the ground term, this alters the ligand-field part of the slope by \(-7.5\times0.006=-0.045\) eV, about a tenth of the total slope.

The effect on the intensity matters more. The borrowed dipole is small, and it changes when the ligands move. To first order \(\mu(x)=\mu_0+\mu_1x\). The second term creates one phonon even if \(F=0\), because \(\langle1|x|0\rangle=x_0=\sqrt{\hbar/2M\omega}\). This is the Herzberg-Teller sideband. Its strength relative to the zero-phonon line is

\[
h=\frac{\sum_i|\mu_{1,i}|^2x_0^2}{|\mu_0|^2},
\]

summed over the ligand coordinates and the degenerate states. Here \(x_0=0.0047\) nm.

For a rough estimate I let each ligand mix p character into the d orbitals with a strength proportional to \(R^{-4}\), and included the change of the electronic states as the ligands move. The unknown overall scale cancels in the ratio, and \(h=0.117\). The assumed power matters: \(R^{-2}\) would give 0.20 and \(R^{-6}\) 0.06. Neglecting interference between the two mechanisms, the zero-phonon fraction is about \(0.995/1.117=0.89\).

This stops at first order in the displacements. Keeping the full dependence of the model dipole on the ligand positions lowers the fraction to roughly 0.8. Either way, most of the remaining sideband comes from the changing dipole and little from displaced nuclei.

**Q:** How does this compare with real samples?

**A:** Cr4+ in SiC emits at roughly 1.0 to 1.1 µm, with roughly three quarters of the light in the zero-phonon line. The model has the right character but too little sideband. One doubtful assumption is a single phonon energy for four carbon atoms, since a crystal also has softer, extended modes. The value of \(\beta\) and the dipole model are rough as well.

At fixed force and mass, \(S\propto\omega^{-3}\), so phonons of 0.04 eV raise \(S\) from 0.005 to 0.041. Stronger covalency, \(\beta=1\) at 0.08 eV, gives 0.025. Both changes together give \(8\times0.025=0.20\). Since \(x_0^2\propto1/\omega\), the softer phonons also double \(h\) to about 0.23 if the dipole derivatives are kept. The zero-phonon fraction then becomes \(e^{-0.20}/1.23\approx0.67\), or about 0.72 if the interference between the two mechanisms is included. Both values use the first-order dipole; with its full dependence on position the fraction is lower, roughly 0.55 to 0.6. That estimate is crude, because the larger zero-point motion occasionally brings \({}^3T_2\) below \({}^1E\). The rough measured share lies between the results for the two sets of parameters. This shows how sensitive the model is, but does not identify the cause of the difference.

**Q:** My crystal is hexagonal, so the site is not a regular tetrahedron. Does that matter?

**A:** It lowers the symmetry to trigonal, which keeps an e pair degenerate but lets it mix with t2. Lengthening one bond by 3% in the model leaves \(S\) at 0.005, so this distortion does not spoil the small \(S\). I have not recalculated \(h\) for it, nor tried changes of the bond angles.

Force constants could also differ between the two terms, which would produce phonons without any displacement. Relative to \(K\), the calculated changes, averaged over the two members of \({}^1E\), lie between \(-1.2\%\) and \(+0.2\%\), and the resulting loss of zero-phonon weight is below 0.0001. Also outside the estimate are the long-range motion of the lattice and an explicit treatment of the carbon orbitals. Those would have to come from a calculation on the crystal itself.

## Table of computed values

The entries for the relaxed \({}^3T_2\) term describe the static potential minimum for one real combination of its orbital states. They leave out the vibronic coupling between these states. With that coupling, the zero-phonon weight of \({}^3T_2\) is 0.15 instead of 0.19, its lowest level lies 0.165 eV above \({}^1E\) instead of 0.206 eV, and the population ratio at 300 K is 0.0076 instead of 0.0015.

```
t2-e splitting D: 1.5 eV
Racah B: 0.07 eV
Racah C: 0.31 eV
bond length: 0.195 nm
phonon energy: 0.08 eV
covalency exponent beta: 0.5
pi/sigma ratio: 0.1
spin-orbit constant: 0.02 eV
ligand mass: 12 u
force constant: 1837 eV/nm^2
pure e2 spin-flip energy: 1.18 eV
pure e2 force difference: 1.2e-11 eV/nm
force difference, determinant uu: 2.51 eV/nm
S of determinant uu: 0.02144
1E-3A2 energy with mixing: 1.161 eV
line wavelength: 1068 nm
t2 occupation in 1E: 0.01225
3T2-3A2 vertical energy: 1.5 eV
1E/3T2 crossing at D: 1.156 eV
1E slope, ligand-field part: -0.09187 eV
1E slope, covalent part: 0.5713 eV
1E slope dE/dlnR, total: 0.4794 eV
3T2 slope dE/dlnR: -7.5 eV
force norm 1E: 1.232 eV/nm
force norm 3T2: 22.09 eV/nm
S of 1E: 0.00516
S of 3T2, breathing only: 1.258
S of 3T2, all ligand modes: 1.661
exp(-S) of 1E: 0.9949
exp(-S) of 3T2: 0.19
relaxation energy of 3T2: 0.1329 eV
relaxed 3T2 minus 1E: 0.2062 eV
S of 1E for beta = 1: 0.02471
S of 1E for 0.04 eV phonons: 0.04128
S of 1E, one bond 3% longer: 0.005039
lowest relative stiffness change: -0.01234
highest relative stiffness change: 0.001716
overlap weight from stiffness change: 1
triplet share of 1E by spin-orbit: 0.005901
t2 occupation with spin-orbit: 0.01819
ligand zero-point amplitude: 0.004666 nm
Herzberg-Teller sideband/line ratio: 0.117
rough zero-phonon fraction: 0.8906
thermal energy at 300 K: 0.02585 eV
3T2/1E population at 300 K: 0.001547
1E displacement weight at 300 K: 0.9944
```
